# Nonparabolic Subband Dispersion from the Kane Relation and a Mean Potential, part 2

A film \(0<z<L\) with hard walls has one isotropic conduction valley of band-edge mass \(m\), Kane parameter \(\alpha\) and potential energy \(V(z)\). The aim is to get nonparabolic subbands from the parabolic states, and to judge the error. The normalized real states obey \((T_z+V)\varphi_n=E_n\varphi_n\), with \(T_z=-(\hbar^2/2m)\,d^2/dz^2\). Averages in \(\varphi_n\) give \(U_n=\langle V\rangle_n\), \(K_n=E_n-U_n\) and \(\sigma_n^2=\langle V^2\rangle_n-U_n^2\). The in-plane energy is \(\varepsilon=\hbar^2k^2/2m\), and \(f(x)=[\sqrt{1+4\alpha x}-1]/2\alpha\).

The simulator formula ("the formula") is \(E_n(k)=U_n+f(K_n+\varepsilon)\). It satisfies

\[
\frac{dE_n(k)}{d\varepsilon}=\frac{1}{\sqrt{1+4\alpha(K_n+\varepsilon)}}=\frac{1}{1+2\alpha[E_n(k)-U_n]} . \tag{5}
\]

\[
m_n=m\sqrt{1+4\alpha K_n}. \tag{6}
\]

Here \(m_n\) is the band-bottom mass. Keeping the variance gives

\[
E_n^{\sigma}(k)=U_n+f\!\left(K_n+\varepsilon-\alpha\sigma_n^2\right). \tag{8}
\]

For uniform \(V\), the conduction and valence amplitudes \(c,d\) (\(\psi,\chi\) below) obey

\[
(E-V)\,c=Pq\,d,\qquad (E-V+E_g)\,d=Pq\,c ,
\]

with wave vector \(q\), coupling \(P\), gap \(E_g=1/\alpha\) and \(P^2/E_g=\hbar^2/2m\). For varying \(V\) the operator order is a choice. Two readings have been treated: \(H=V+f(T_z+\varepsilon)\), and the energy-dependent Kane equation

\[
(E-V)\,[1+\alpha(E-V)]\,\psi=(T_z+\varepsilon)\,\psi , \tag{2}
\]

whose levels \(E_n^{\rm K}(k)\) are the energies at which an eigenvalue of \(A(E)=T_z+\varepsilon-(E-V)-\alpha(E-V)^2\) is zero. Part (e) showed that if

\[
V_{\max}-V_{\min}<\frac{1}{2\alpha}, \tag{9}
\]

then, for the lowest subband only,

\[
E_1^{\rm K}(k)\le E_1^{\sigma}(k)\le E_1(k). \tag{10}
\]

To first order in \(\alpha\), the formula shifts the parabolic energy by \(-\alpha(K_n+\varepsilon)^2\), and both readings shift it by \(-\alpha[(K_n+\varepsilon)^2+\sigma_n^2]\). Hence

\[
E_n^{\rm true}(k)-E_n(k)=-\alpha\sigma_n^2+O(\alpha^2), \tag{12}
\]

where "true" means the level of the chosen wave equation.

### (h) The two-band ordering

*Return to the two coupled bands and let \(V\) vary before eliminating the valence amplitude. Take \(k=0\). What replaces (12)?*

**Solution.** The wave vector along \(z\) becomes \(-i\,d/dz\), and the two equations are

\[
(E-V)\psi=-iP\chi',\qquad (E-V+E_g)\chi=-iP\psi' .
\]

Solve the second for \(\chi\) and insert it in the first. With \(P^2/E_g=\hbar^2/2m\) and \(\alpha=1/E_g\),

\[
(E-V)\psi=-\frac{\hbar^2}{2m}\frac{d}{dz}\left[\frac{1}{1+\alpha(E-V)}\frac{d\psi}{dz}\right].
\]

The factor that describes nonparabolicity now stands between the two derivatives. To first order it is \(1-\alpha(E_n-V)\). With \(g=E_n-V\), the energy shift is

\[
\delta=-\alpha\frac{\hbar^2}{2m}\int_0^L g\,(\varphi_n')^2\,dz .
\]

Integrate by parts. The boundary term vanishes because \(\varphi_n\) is zero at the walls:

\[
\int g(\varphi_n')^2dz=-\int g\,\varphi_n\varphi_n''\,dz-\int g'\varphi_n\varphi_n'\,dz .
\]

In the first integral use \(\varphi_n''=-(2m/\hbar^2)g\varphi_n\). In the second use \(\varphi_n\varphi_n'=(\varphi_n^2)'/2\) and integrate by parts once more, with \(g''=-V''\):

\[
\int g(\varphi_n')^2dz=\frac{2m}{\hbar^2}\langle g^2\rangle_n-\frac12\langle V''\rangle_n .
\]

Since \(\langle g^2\rangle_n=K_n^2+\sigma_n^2\), subtracting the formula's shift \(-\alpha K_n^2\) leaves the first-order error

\[
-\alpha\left[\sigma_n^2-\frac{\hbar^2}{4m}\langle V''\rangle_n\right]. \tag{13}
\]

For a linear potential the three orderings agree to first order. When \(\langle V''\rangle_n\) is not zero, the two-band ordering departs from the other two, and the averaged uniform relation cannot decide between them. Electron space charge makes \(V''\) negative, so to this order the two-band level lies below that of the energy-dependent equation.

### (i) The triangular well

*Let \(V=Fz\) with a hard wall at \(z=0\) and no second wall. What fraction of the first-order lowering at \(k=0\) does the formula retain?*

**Solution.** Let \(z_0=E_n/F\) be the turning point and \(\beta=2mF/\hbar^2\). The parabolic equation is \(\varphi''=\beta(z-z_0)\varphi\). For \(w=\varphi^2\), differentiation gives \(w'=2\varphi\varphi'\) and

\[
w''=2(\varphi')^2+2\beta(z-z_0)w .
\]

In the next derivative, \(4\varphi'\varphi''=4\beta(z-z_0)\varphi\varphi'=2\beta(z-z_0)w'\). Therefore

\[
w'''=4\beta(z-z_0)w'+2\beta w .
\]

Multiply by \(z\) and integrate from zero to infinity. Both \(w\) and \(w'\) vanish at the wall, and everything vanishes at infinity, so the left side gives zero. On the right, integrate the first term by parts:

\[
0=-4\beta\langle2z-z_0\rangle+2\beta\langle z\rangle
\quad\Rightarrow\quad \langle z\rangle=\tfrac23z_0 .
\]

Multiplying by \(z^2\) instead again gives zero on the left, and

\[
0=-4\beta\langle3z^2-2z_0z\rangle+2\beta\langle z^2\rangle
\quad\Rightarrow\quad \langle z^2\rangle=\tfrac45z_0\langle z\rangle=\tfrac{8}{15}z_0^2 .
\]

Hence \(U_n=2E_n/3\), \(K_n=E_n/3\) and

\[
\sigma_n^2=\left(\frac{8}{15}-\frac49\right)E_n^2=\frac{4}{45}E_n^2 .
\]

The retained fraction is

\[
\frac{K_n^2}{K_n^2+\sigma_n^2}=\frac{5/45}{5/45+4/45}=\frac59 ,
\]

for every subband. In this well the neglected variance is nearly as large as the term that is kept. The result concerns the first-order coefficient. It does not extend the energy-dependent equation into the distant tail, where \(V\) grows without limit.

### (j) Levels in a 10 nm channel

*Take \(m=0.043\,m_0\), \(\alpha=1.3\ \text{eV}^{-1}\), \(L=10\) nm and \(V=Fz\) with a field of 0.30 MV/cm. Find the two lowest subband edges and judge the formula.*

**Solution.** These are rough values in the regime of an InGaAs channel. The potential rises by 300 meV across the film, less than \(1/2\alpha=385\) meV, so the bounds of part (e) apply.

The lowest parabolic level is 226.55 meV, with \(U_1=128.66\) meV and \(K_1=97.88\) meV. Then

\[
\sqrt{1+4(1.3)(0.09788)}=1.2284,\qquad f(K_1)=\frac{0.2284}{2.6}\ \text{eV}=87.8\ \text{meV},
\]

and the formula gives \(128.7+87.8=216.5\) meV. The rms spread of the potential is \(\sigma_1=52.33\) meV, so \(\alpha\sigma_1^2=3.56\) meV. Keeping it reduces the argument of \(f\) to 94.3 meV and the level to 213.6 meV.

| Edge in meV | Subband 1 | Subband 2 |
|---|---:|---:|
| Parabolic | 226.6 | 502.9 |
| Simulator formula | 216.5 | 415.3 |
| Variance kept | 213.6 | 410.6 |
| Energy-dependent Kane | 213.3 | 411.2 |
| \(V+f(T_z)\) | 213.8 | 411.3 |
| Two-band | 213.9 | 411.6 |

For subband 1 the formula lies 3.2 meV above the energy-dependent level. It supplies 10.0 of the 13.3 meV by which that equation lowers the parabolic edge. The variance accounts for 2.9 meV of the difference. The three wave equations differ among themselves by 0.7 meV, so a finer comparison would depend on the ordering.

For subband 2 the level with variance kept lies slightly below the energy-dependent one. This does not conflict with (10), which concerns the lowest subband.

The film retains more of the first-order lowering than the triangular well does: \(97.88^2/(97.88^2+52.33^2)=0.78\), against 0.56. The turning point lies at \(226.55/30=7.6\) nm, and the second wall is 2.4 nm beyond it. The film is therefore not an isolated triangular well, and its \(K_1\) exceeds \(E_1/3=75.5\) meV.

Applying \(f\) to the whole level, without subtracting \(U_1\), would give 183.0 meV. That is 30 meV below the energy-dependent result, and it would change with the energy zero.

### (k) Dispersion, mass and filling

*For the same film, compare the in-plane dispersion and mass, and find the Fermi level for \(2\times10^{12}\ \text{cm}^{-2}\) electrons at 300 K.*

**Solution.** At \(k=0.5\ \text{nm}^{-1}\), \(\varepsilon=221.5\) meV. The formula gives a rise above the subband edge of

\[
f(0.3194\ \text{eV})-f(0.0979\ \text{eV})=242.8-87.8=155\ \text{meV}.
\]

The energy-dependent equation gives 153.9 meV and \(V+f(T_z)\) gives 153.6 meV. The formula's rise is thus within 1% of both. The parabolic rise would be 221.5 meV. At this \(\alpha\) the error is not the rigid shift of (12). The formula lies above the energy-dependent level by 3.2 meV at \(k=0\), 4.3 meV at \(0.5\ \text{nm}^{-1}\) and 8.7 meV at \(1.0\ \text{nm}^{-1}\). Keeping the variance removes only 2.9, 2.2 and 1.4 meV of this. Away from the subband edge the variance is therefore not a measure of the error.

The formula's mass is \(0.043\times1.2284=0.0528\,m_0\). The energy-dependent equation gives \(0.0529\,m_0\). Its mass obeys a relation like (5). A level requires an eigenvalue of \(A\) to stay at zero while \(\varepsilon\) and \(E\) change together:

\[
d\varepsilon-\langle1+2\alpha(E-V)\rangle_\psi\,dE=0,
\qquad
\frac{dE}{d\varepsilon}=\frac{1}{1+2\alpha(E-\langle V\rangle_\psi)} .
\]

The average is taken in the normalized solution \(\psi\). This explains why the mass is slightly larger although the level is lower. With one more digit the mass is \(0.05289\,m_0\), which implies

\[
E-\langle V\rangle_\psi=\frac{0.05289/0.043-1}{2.6}\ \text{eV}=88.5\ \text{meV},
\]

and hence \(\langle V\rangle_\psi=213.3-88.5=124.8\) meV. The wave function has moved towards lower potential. Its mean potential has fallen by nearly 4 meV from \(U_1\), more than the 3.2 meV by which the level lies below the formula.

With the formula's dispersion, the Fermi level is 296.6 meV. With parabolic subbands it is 337.5 meV at the same density and temperature. Measured from the respective lowest edge, the values are 80 and 111 meV. The nonparabolic one is \(80/25.85=3.1\) times \(k_{\rm B}T\), so the gas is degenerate. With the formula's dispersion, subbands 2 and 3 together hold 0.4% of the electrons; with parabolic subbands they hold 0.04%.

### (l) What the example leaves out

*Compare the formula's error with the effects omitted from the model, and say what this means for a real channel.*

**Solution.** The linear potential ignores the electrons' own charge. With the field at \(z=0\) held at 0.30 MV/cm and a rough relative permittivity of 14, one pass of Poisson's equation, with all electrons in \(\varphi_1\), bends the potential. The parabolic edge falls from 226.6 to 198.3 meV. In the bent potential the formula gives 189.7, the energy-dependent equation 188.7 and the two-band equation 187.2 meV. The last two now stand in the order that (13) predicts. Their separation is 1.5 meV against a first-order value of 2.3 meV, so at this \(\alpha\) equation (13) gives the sign and only roughly the size. One pass is an estimate of size, not a self-consistent solution. Repeating the step until the potential settles, still with all electrons in the lowest parabolic state, puts the parabolic edge at about 202 meV, 4 meV higher than after one pass.

Replacing the hard walls by barriers of 2.5 eV lowers the parabolic edge by 24 meV, although the probability outside the film is only 0.45%. This estimate uses the channel mass in the barrier. The result depends strongly on that choice: with a barrier mass of \(0.22\,m_0\) and \(\varphi'/m\) continuous at the interfaces, the lowering is about 46 meV.

An InGaAs channel has a light, nearly isotropic conduction valley and a gap of very roughly 0.75 eV, so the chosen \(m\) and \(\alpha\) are not far from typical. Real gated channels violate both the linear potential and the hard walls. In the estimates above the space charge, once iterated, changes the edge by about 24 meV and the barriers change it by 24 to 46 meV, depending on the barrier mass. Both are several times the 3 meV error that the formula has at the subband edge of the hard-walled film with a linear potential. A simulator should therefore evaluate \(E_n\) and \(U_n\) in the final self-consistent potential. With penetrable barriers, a single \(\alpha\) for film and barrier is a further assumption, and it fails for the energy-dependent equation. Inside a 2.5 eV barrier \(E-V\) lies below \(-1/\alpha\), so \((E-V)[1+\alpha(E-V)]\) is positive and the solution oscillates where it should decay. The Hamiltonian \(V+f(T_z)\) still has a bound level. With the channel mass and the same \(\alpha\) everywhere it lies at about 185 meV, while the formula gives 197 meV. The 3 meV error of the hard-walled film therefore cannot be assumed for a film with penetrable barriers. The bounds of part (e) do not carry over either, because a 2.5 eV barrier violates condition (9). The small tail in the barrier raises \(\alpha\sigma_1^2\) from 3.6 to about 38 meV, so the variance should not be used there as a correction or as a measure of the formula's error.

Two other limits are more distant in this example. With a rough satellite-valley edge 0.50 eV above the main one, the Fermi level lies 203 meV below it, or about \(8k_{\rm B}T\). This concerns equilibrium filling, and carriers heated by a drain field could reach that valley. With the gap taken as \(1/\alpha=769\) meV, the highest valence edge in the film is at \(300-769=-469\) meV. The lowest subband edge lies 686 meV above it, so no valence state is level with that subband edge. Interband tunnelling across the film at that energy is closed in this model; a source–drain bias was not included.

The second subband calls for more caution. Its \(K_2=347\) meV is almost half of \(1/\alpha=769\) meV, and remote bands may alter the Kane relation there. The agreement of the wave equations in the table does not measure that error, because all of them start from the same relation. The remaining values are in the numerical output.

## Computed results

```
band-edge mass: 0.043 m0
Kane parameter: 1.30 1/eV
film width: 10.0 nm
field: 0.30 MV/cm
hbar^2/2m: 0.8860 eV nm^2
potential drop across film: 300.0 meV (last node)
subband 1 parabolic level E: 226.55 meV
subband 1 mean potential U: 128.66 meV
subband 1 mean kinetic energy K: 97.88 meV
subband 1 rms spread of V: 52.33 meV
subband 1 simulator formula: 216.52 meV
subband 1 with variance kept: 213.61 meV
subband 1 energy-dependent Kane: 213.28 meV
subband 1 V + f(T): 213.77 meV
subband 1 two-band: 213.94 meV
subband 2 parabolic level E: 502.88 meV
subband 2 mean potential U: 155.73 meV
subband 2 mean kinetic energy K: 347.16 meV
subband 2 rms spread of V: 78.00 meV
subband 2 simulator formula: 415.29 meV
subband 2 with variance kept: 410.55 meV
subband 2 energy-dependent Kane: 411.24 meV
subband 2 V + f(T): 411.29 meV
subband 2 two-band: 411.59 meV
subband 1 mean of V + f(T): 215.15 meV
Kane applied to whole E1: 183.01 meV
triangular well, lowering kept: 0.5556 (fraction)
k = 0.25 1/nm: eps = 55.38 meV; rise E1(k)-E1(0) in meV:
  formula: 43.11 meV
  energy-dependent: 42.97 meV
  V + f(T): 42.87 meV
k = 0.5 1/nm: eps = 221.51 meV; rise E1(k)-E1(0) in meV:
  formula: 154.92 meV
  energy-dependent: 153.87 meV
  V + f(T): 153.61 meV
bottom mass, formula: 0.05282 m0
bottom mass, energy-dependent: 0.05289 m0
bottom mass, V + f(T): 0.05303 m0
sheet density: 2.0e+12 cm^-2; permittivity: 14 (relative)
space charge: parabolic E1: 198.32 meV
space charge: formula E1: 189.67 meV
space charge: energy-dependent E1: 188.68 meV
space charge: two-band E1: 187.21 meV
finite barrier height: 2.50 eV
finite barrier: parabolic E1 shift: -23.73 meV
finite barrier: probability outside: 0.45 %
temperature: 300 K; kT: 25.85 meV
Fermi level, formula: 296.59 meV
Fermi level, parabolic: 337.50 meV
electrons in subbands 2 and 3: 0.41 %
satellite edge: 0.50 eV; above Fermi level: 203.4 meV
E1 above highest valence edge: 685.7 meV
```
